# Fourfold Slowing of Terrace Adatom Decay by a Descending-Step Barrier: verification in Python

```python
"""
Slowest decay of adatom density on a terrace between two straight steps.
Result under test: with a perfectly absorbing ascending step, raising the
extra barrier E at the descending step from 0 to infinity multiplies the
slowest decay time by 4 in the continuum limit, and by less on a lattice.
Symbols: L terrace width, b row spacing, M = L/b = N + 1 with N free rows,
D diffusion constant, s = exp(-E/kT), kinetic length l = b(1/s - 1),
Lam = l/L, theta = lowest root of tan(theta) = -Lam*theta,
decay time tau = L^2/(D theta^2).
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy.constants import k as k_boltzmann, e as charge
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

pi = np.pi


def row_matrix(n_rows, s_down, s_up=1.0):
    """Loss matrix of the row model, in units of the row hop rate."""
    mat = 2.0 * np.eye(n_rows)
    mat -= np.eye(n_rows, k=1) + np.eye(n_rows, k=-1)
    mat[0, 0] -= 1.0 - s_up
    mat[-1, -1] -= 1.0 - s_down
    return mat


def slowest(n_rows, s_down, s_up=1.0):
    return np.linalg.eigvalsh(row_matrix(n_rows, s_down, s_up))[0]


def galerkin(lam_down, lam_up=0.0, size=18):
    """Variational solution on 0<x<1 for kinetic lengths lam (0: absorber,
    inf: closed). Returns theta^2 values, overlaps with a uniform density,
    and the mean steady density for unit flux."""
    x = Legendre.identity(domain=[0, 1])
    factor = Legendre.basis(0, domain=[0, 1])
    if lam_up == 0:
        factor = factor * x
    if lam_down == 0:
        factor = factor * (1 - x)
    funcs = [factor * Legendre.basis(j, domain=[0, 1]) for j in range(size)]
    nodes, weights = np.polynomial.legendre.leggauss(40)
    nodes, weights = (nodes + 1) / 2, weights / 2
    val = np.array([f(nodes) for f in funcs])
    der = np.array([f.deriv()(nodes) for f in funcs])
    mass = (val * weights) @ val.T
    stiff = (der * weights) @ der.T
    for lam, end in ((lam_up, 0.0), (lam_down, 1.0)):
        if lam > 0 and np.isfinite(lam):
            edge = np.array([f(end) for f in funcs])
            stiff += np.outer(edge, edge) / lam
    load = val @ weights
    z, vec = eigh(stiff, mass)
    return z, load @ vec, load @ np.linalg.solve(stiff, load)


def theta_root(lam):
    return brentq(lambda t: np.sin(t) + lam * t * np.cos(t), pi / 2, pi,
                  xtol=1e-14)


# --- continuum limits, mode by mode, and the whole survival curve
z_open, c_open, mean_open = galerkin(0.0)
z_closed, c_closed, mean_closed = galerkin(np.inf)
ratio_cont = z_open[0] / z_closed[0]
ratio_second = z_open[1] / z_closed[1]
assert abs(z_open[0] - pi**2) < 1e-8
assert abs(z_closed[0] - pi**2 / 4) < 1e-8
assert abs(ratio_cont - 4) < 1e-8
assert abs(ratio_second - 16 / 9) < 1e-7
for t in (0.03, 0.1, 0.3):
    surv_open = np.sum(c_open**2 * np.exp(-z_open * t))
    surv_closed = np.sum(c_closed**2 * np.exp(-z_closed * 4 * t))
    assert abs(surv_open - surv_closed) < 1e-6
amplitude = c_open[0]**2
assert abs(amplitude - 8 / pi**2) < 1e-8
assert abs(c_closed[0]**2 - 8 / pi**2) < 1e-8

# --- finite barrier: root condition, steady density, monotonic change
for lam in (0.05, 0.5, 2.0, 20.0):
    z, _, mean = galerkin(lam)
    assert abs(np.sqrt(z[0]) - theta_root(lam)) < 1e-8
    assert abs(mean - (1 + 4 * lam) / (12 * (1 + lam))) < 1e-9
assert abs(mean_closed / mean_open - 4) < 1e-8
for lam in (0.1, 0.7, 5.0):
    h = 1e-3 * lam
    slope = (np.sqrt(galerkin(lam + h)[0][0])
             - np.sqrt(galerkin(lam - h)[0][0])) / (2 * h)
    th = theta_root(lam)
    formula = -th / (1 + lam + lam**2 * th**2)
    assert slope < 0 and abs(slope / formula - 1) < 1e-4
assert abs(pi**2 / galerkin(0.01)[0][0] / 1.01**2 - 1) < 2e-5
large = pi**2 / 4 / galerkin(100.0)[0][0]
assert abs(large * (1 + 8 / (pi**2 * 100)) - 1) < 5e-5
lam_double = -np.tan(pi / np.sqrt(2)) / (pi / np.sqrt(2))
assert abs(pi**2 / galerkin(lam_double)[0][0] - 2) < 1e-8

# --- lattice: closed forms, upper bound 4, approach to 4
for n in (1, 2, 5, 20, 63):
    r = slowest(n, 1.0) / slowest(n, 0.0)
    exact = (np.sin(pi / (2 * n + 2)) / np.sin(pi / (4 * n + 2)))**2
    assert abs(r - exact) < 1e-8 and r < 4
r_200 = slowest(200, 1.0) / slowest(200, 0.0)
assert abs(r_200 - (4 - 4 / 201)) < 2 / 201**2
for n, s in ((10, 0.3), (63, 0.1)):
    phi = brentq(lambda p: np.sin((n + 1) * p) - (1 - s) * np.sin(n * p),
                 pi / (2 * n + 1), pi / (n + 1), xtol=1e-15)
    assert abs(slowest(n, s) / (4 * np.sin(phi / 2)**2) - 1) < 1e-8

# --- kinetic length: lattice error against the continuum halves with b
errors = []
for m in (100, 200):
    s = 1 / (1 + 0.5 * m)
    errors.append(slowest(m - 1, s) * m**2 - theta_root(0.5)**2)
assert 1.9 < errors[0] / errors[1] < 2.1

# --- images: closed terrace of N rows is half an open one of 2N rows
half = expm(-30 * row_matrix(12, 0.0)) @ np.ones(12)
full = expm(-30 * row_matrix(24, 1.0)) @ np.ones(24)
assert np.allclose(half, full[:12], atol=1e-12)

# --- emission from steps in detailed balance keeps a uniform density
edge_loss = np.zeros(9)
edge_loss[0], edge_loss[-1] = 1.0, 0.2
assert np.allclose(row_matrix(9, 0.2) @ np.ones(9), edge_loss)

# --- triangular surface: slowest mode equals that of rows with rate 2*Gamma
rows, cols, s_test = 8, 6, 0.25
surface = np.zeros((rows * cols, rows * cols))
for i in range(rows):
    for j in range(cols):
        here = i * cols + j
        for di, dj in ((0, 1), (0, -1), (1, 0), (1, -1), (-1, 0), (-1, 1)):
            rate = s_test if i + di == rows else 1.0
            surface[here, here] += rate
            if 0 <= i + di < rows:
                surface[(i + di) * cols + (j + dj) % cols, here] -= rate
assert abs(np.linalg.eigvalsh(surface)[0]
           - 2 * slowest(rows, s_test)) < 1e-10

# --- imperfect ascending step: factor 4 to first order, then larger
small_up = galerkin(0.0, 0.01)[0][0] / galerkin(np.inf, 0.01)[0][0]
assert abs(small_up - 4) < 1e-4
unit_up = galerkin(0.0, 1.0)[0][0] / galerkin(np.inf, 1.0)[0][0]
th_closed = brentq(lambda t: t * np.sin(t) - np.cos(t), 0.1, pi / 2)
assert abs(unit_up - (theta_root(1.0) / th_closed)**2) < 1e-7
assert unit_up > 4

# --- worked example, rough typical values for Ru on Ru(0001)
temp = 800.0             # K
a_nm = 0.27              # surface lattice constant, nm
e_diff = 0.60            # diffusion barrier, eV
prefactor = 1e12         # per hop direction, 1/s
e_step = 0.15            # extra barrier at the descending step, eV
flux = 1e-3              # monolayers per second
e_des = 4.0              # desorption energy, eV, deliberately low
des_prefactor = 1e13     # 1/s
capture = 3.0            # capture number for adatom pairs
m_rows = 64
n_free = m_rows - 1
kt = k_boltzmann * temp / charge
b_nm = a_nm * np.sqrt(3) / 2
width = m_rows * b_nm
gamma = prefactor * np.exp(-e_diff / kt)
angles = np.arange(6) * pi / 3
diff = gamma * np.sum((a_nm * np.sin(angles))**2) / 2
row_rate = 2 * gamma
assert abs(diff / (row_rate * b_nm**2) - 1) < 1e-12

tau_open = width**2 / (pi**2 * diff)
tau_closed = width**2 / (z_closed[0] * diff)
tau_open_lat = 1 / (row_rate * slowest(n_free, 1.0))
tau_closed_lat = 1 / (row_rate * slowest(n_free, 0.0))

# late slope of the remaining coverage, from direct time evolution
for s, tau in ((1.0, tau_open_lat), (0.0, tau_closed_lat)):
    step = expm(-row_matrix(n_free, s) * row_rate * tau)
    first = step @ (step @ np.ones(n_free))
    fall = np.log(first.sum() / (step @ first).sum())
    assert abs(fall - 1) < 1e-5

print("INPUTS (rough typical values, Ru(0001) regime)")
print(f"temperature = {temp:.0f} K, kT = {kt:.5f} eV")
print(f"surface lattice constant = {a_nm:.2f} nm")
print(f"diffusion barrier = {e_diff:.2f} eV")
print(f"hop prefactor per direction = {prefactor:.1e} 1/s")
print(f"descending extra barrier = {e_step:.2f} eV")
print(f"flux = {flux:.1e} monolayer/s")
print(f"row spacing b = {b_nm:.4f} nm, L/b = {m_rows}, free rows = {n_free}")
print(f"terrace width L = {width:.3f} nm")
print("CONTINUUM RESULTS")
print(f"hop rate per direction = {gamma:.4e} 1/s")
print(f"D = {diff:.4e} nm^2/s = {diff * 1e-14:.4e} cm^2/s")
print(f"decay time, zero barrier = {tau_open * 1e6:.4f} us")
print(f"decay time, infinite barrier = {tau_closed * 1e6:.4f} us")
print(f"factor, slowest mode = {ratio_cont:.8f}")
print(f"factor, second mode = {ratio_second:.6f}")
print(f"late amplitude after uniform deposit = {amplitude:.6f}")
print(f"steady mean density factor = {mean_closed / mean_open:.8f}")
print("ROW MODEL")
print(f"decay time, zero barrier = {tau_open_lat * 1e6:.4f} us")
print(f"decay time, infinite barrier = {tau_closed_lat * 1e6:.4f} us")
print(f"factor for {n_free} rows = {tau_closed_lat / tau_open_lat:.5f}")
print(f"factor for 1 row = {slowest(1, 1.0) / slowest(1, 0.0):.5f}")
print(f"factor for 200 rows = {r_200:.5f}")
print("BARRIER: l in nm, l/L, theta, tau/tau_open continuum, row model")
previous = 1.0
for barrier in (0.05, e_step, 0.30, 0.45, 0.60):
    s = np.exp(-barrier / kt)
    length = b_nm * (1 / s - 1)
    th = theta_root(length / width)
    gain = (pi / th)**2
    gain_lat = slowest(n_free, 1.0) / slowest(n_free, s)
    assert previous < gain < 4
    previous = gain
    print(f"{barrier:.2f} eV: {length:.3f}, {length / width:.4f}, "
          f"{th:.4f}, {gain:.4f}, {gain_lat:.4f}")
th_95 = pi / 2 / np.sqrt(0.95)
lam_95 = -np.tan(th_95) / th_95
print(f"l/L for doubled time = {lam_double:.5f}, "
      f"barrier = {kt * np.log(1 + lam_double * m_rows):.4f} eV")
print(f"l/L for 95% of closed limit = {lam_95:.4f}, "
      f"barrier = {kt * np.log(1 + lam_95 * m_rows):.4f} eV")

# --- size of neglected effects, taken for the closed terrace (worst case)
coverage = np.linalg.solve(row_matrix(n_free, 0.0),
                           np.full(n_free, flux / row_rate))
density = coverage / (np.sqrt(3) / 2 * a_nm**2)
pair_loss = 2 * capture * diff * density.max() * tau_closed_lat
islands = capture * diff * np.mean(density**2) * width**2 / flux
desorbed = des_prefactor * np.exp(-e_des / kt) * tau_closed_lat
peclet = flux * width**2 / diff
assert max(pair_loss, desorbed, peclet) < 0.01 and islands < 0.2
print("NEGLECTED EFFECTS")
print(f"peak steady coverage = {coverage.max():.3e} monolayer")
print(f"pair loss / slowest decay rate = {pair_loss:.3e} "
      f"(capture number {capture:.0f})")
print(f"islands per layer on an L x L patch (upper estimate, stable pairs) = {islands:.4f}")
print(f"desorption / slowest decay rate = {desorbed:.3e} "
      f"({e_des:.1f} eV, {des_prefactor:.0e} 1/s)")
print(f"step motion, F L^2/D = {peclet:.3e}")
for barrier in (0.05, 0.15, 0.30):
    s_up = np.exp(-barrier / kt)
    r = slowest(n_free, 1.0, s_up) / slowest(n_free, 0.0, s_up)
    print(f"row factor with ascending barrier {barrier:.2f} eV = {r:.4f}")
print(f"continuum factor, ascending kinetic length = L: {unit_up:.4f}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough typical values, Ru(0001) regime)
temperature = 800 K, kT = 0.06894 eV
surface lattice constant = 0.27 nm
diffusion barrier = 0.60 eV
hop prefactor per direction = 1.0e+12 1/s
descending extra barrier = 0.15 eV
flux = 1.0e-03 monolayer/s
row spacing b = 0.2338 nm, L/b = 64, free rows = 63
terrace width L = 14.965 nm
CONTINUUM RESULTS
hop rate per direction = 1.6602e+08 1/s
D = 1.8155e+07 nm^2/s = 1.8155e-07 cm^2/s
decay time, zero barrier = 1.2499 us
decay time, infinite barrier = 4.9995 us
factor, slowest mode = 4.00000000
factor, second mode = 1.777778
late amplitude after uniform deposit = 0.810569
steady mean density factor = 4.00000000
ROW MODEL
decay time, zero barrier = 1.2501 us
decay time, infinite barrier = 4.9219 us
factor for 63 rows = 3.93715
factor for 1 row = 2.00000
factor for 200 rows = 3.98006
BARRIER: l in nm, l/L, theta, tau/tau_open continuum, row model
0.05 eV: 0.249, 0.0166, 3.0902, 1.0335, 1.0335
0.15 eV: 1.826, 0.1220, 2.8111, 1.2489, 1.2470
0.30 eV: 17.913, 1.1970, 1.9716, 2.5390, 2.5103
0.45 eV: 159.637, 10.6674, 1.6283, 3.7224, 3.6661
0.60 eV: 1408.173, 94.0983, 1.5775, 3.9659, 3.9039
l/L for doubled time = 0.59136, barrier = 0.2523 eV
l/L for 95% of closed limit = 15.1974, barrier = 0.4744 eV
NEGLECTED EFFECTS
peak steady coverage = 6.071e-09 monolayer
pair loss / slowest decay rate = 5.156e-05 (capture number 3)
islands per layer on an L x L patch (upper estimate, stable pairs) = 0.0606
desorption / slowest decay rate = 3.113e-18 (4.0 eV, 1e+13 1/s)
step motion, F L^2/D = 1.234e-08
row factor with ascending barrier 0.05 eV = 3.9384
row factor with ascending barrier 0.15 eV = 3.9716
row factor with ascending barrier 0.30 eV = 5.9891
continuum factor, ascending kinetic length = L: 5.5607
all assertions hold
```
